# Edge roughness from exposure noise and image log-slope: test program

```python
"""Edge roughness of a noisy threshold contour.

Result under test: sigma_x = (sigma_E / E) / ILS, evaluated at the nominal edge.
  E        blurred density of absorbed photons (the thresholded field), 1/nm^2
  sigma_E  standard deviation of E at a fixed point
  ILS      |d ln(mean E)/dx|, image log-slope of the blurred mean field, 1/nm
  sigma_x  standard deviation of the edge position, nm
Photon density before blur: n0*(1 + m*cos(k*x)); blur: 2D Gaussian, std s.
The simulation draws Poisson counts and solves the full threshold equation.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(20)
pitch = 36.0                 # nm
modulation = 0.9
blur = 4.0                   # nm
wavelength = 13.5            # nm
dose = 30.0                  # mJ/cm^2, spatial average
absorbed_fraction = 0.2
k = 2 * np.pi / pitch
photon_energy = const.h * const.c / (wavelength * 1e-9)      # J
incident = dose * 1e-3 / 1e14 / photon_energy                # 1/nm^2
n0 = incident * absorbed_fraction
blurred_mod = modulation * np.exp(-(k * blur) ** 2 / 2)
area = 4 * np.pi * blur ** 2


def predict(level, density):
    """Analytic edge statistics on the right-hand edge; level = E_t/density."""
    cosine = (level - 1) / blurred_mod
    edge = np.arccos(cosine) / k
    sine = np.sin(k * edge)
    mean = density * level
    slope = -density * blurred_mod * k * sine
    curvature = -density * blurred_mod * k ** 2 * cosine
    noise_mod = modulation * np.exp(-(k * blur) ** 2 / 4)
    variance = density * (1 + noise_mod * cosine) / area
    variance_slope = -density * noise_mod * k * sine / area
    relative = np.sqrt(variance) / mean
    ils = abs(slope) / mean
    shift = (variance_slope / (2 * slope ** 2)
             - curvature * variance / (2 * slope ** 3))
    return dict(edge=edge, mean=mean, slope=slope, variance=variance,
                relative=relative, ils=ils, sigma=relative / ils, shift=shift)


def quadrature(x, kernel_power):
    """Integral of photon density times (Gaussian kernel)**kernel_power."""
    step = 0.25
    u = np.arange(-10 * blur, 10 * blur + step / 2, step)
    ux, uy = np.meshgrid(u, u, indexing="ij")
    kernel = np.exp(-(ux**2 + uy**2) / (2 * blur**2)) / (2 * np.pi * blur**2)
    density = n0 * (1 + modulation * np.cos(k * (x - ux)))
    return np.sum(density * kernel ** kernel_power) * step ** 2


def simulate_field(density, rows=2 ** 18, n_modes=10):
    """Fourier modes in x, for every row y, of blurred Poisson counts."""
    columns = int(round(pitch))                  # pixels of 1 nm x 1 nm
    x = np.arange(columns)
    rate = density * (1 + modulation * np.cos(k * x))
    counts = rng.poisson(rate, size=(rows, columns))
    modes = np.fft.rfft(counts, axis=1)[:, :n_modes].T / columns
    qy = 2 * np.pi * np.fft.fftfreq(rows)
    blur_y = np.exp(-(qy * blur) ** 2 / 2)
    modes = np.fft.ifft(np.fft.fft(modes, axis=1) * blur_y, axis=1)
    qx = k * np.arange(n_modes)
    return modes * np.exp(-(qx * blur) ** 2 / 2)[:, None]


def evaluate(modes, x):
    """Field and its x-derivative at position x[row] in every row."""
    phase = np.exp(1j * k * x)
    power = np.ones_like(phase)
    value = modes[0].real.copy()
    slope = np.zeros_like(value)
    for j in range(1, len(modes)):
        power = power * phase
        term = modes[j] * power
        value += 2 * term.real
        slope -= 2 * j * k * term.imag
    return value, slope


def simulate_edges(modes, level, density):
    """Outward displacements, first-order displacements, local field values."""
    p = predict(level, density)
    full, linear, local = [], [], []
    for side in (1, -1):
        start = np.full(modes.shape[1], side * p["edge"])
        value, _ = evaluate(modes, start)
        local.append(value)
        linear.append(-(value - p["mean"]) / p["slope"])
        x = start.copy()
        for _ in range(7):
            value, slope = evaluate(modes, x)
            x -= (value - p["mean"]) / slope
        value, _ = evaluate(modes, x)
        assert np.max(np.abs(value - p["mean"])) < 1e-8 * density
        assert np.max(np.abs(x - start)) < pitch / 4
        full.append(side * (x - start))
    return tuple(np.concatenate(a) for a in (full, linear, local))


def residual_prediction(p):
    """Rms second-order displacement at the mid-level edge."""
    beta = p["sigma"] / (blur * np.sqrt(2))
    return np.sqrt((p["sigma"] * beta) ** 2 + 2 * p["shift"] ** 2)


levels = (0.7, 1.0, 1.3)

# Mean field, log-slope and noise variance from their defining integrals
for level in levels:
    p = predict(level, n0)
    h = 0.01
    log_slope = (np.log(quadrature(p["edge"] + h, 1))
                 - np.log(quadrature(p["edge"] - h, 1))) / (2 * h)
    assert abs(quadrature(p["edge"], 1) / p["mean"] - 1) < 1e-8
    assert abs(abs(log_slope) / p["ils"] - 1) < 1e-5
    assert abs(quadrature(p["edge"], 2) / p["variance"] - 1) < 1e-8

mid = predict(1.0, n0)
print(f"pitch = {pitch:.1f} nm, aerial modulation = {modulation:.2f}")
print(f"blur standard deviation = {blur:.1f} nm")
print(f"wavelength = {wavelength:.1f} nm")
print(f"average dose = {dose:.1f} mJ/cm^2")
print(f"absorbed fraction = {absorbed_fraction:.2f}")
print(f"photon energy = {photon_energy:.4e} J")
print(f"incident photon density = {incident:.3f} 1/nm^2")
print(f"absorbed photon density n0 = {n0:.3f} 1/nm^2")
print(f"wave number k = {k:.5f} 1/nm")
print(f"blurred modulation M = {blurred_mod:.4f}")
print(f"effective averaging area = {area:.2f} nm^2")
print(f"photons in effective area = {n0 * area:.1f}")
print(f"mid-level edge position x0 = {mid['edge']:.3f} nm")
print(f"mid-level relative noise = {100 * mid['relative']:.3f} %")
print(f"mid-level ILS, blurred image = {mid['ils']:.5f} 1/nm")
print(f"mid-level sigma_x, formula = {mid['sigma']:.4f} nm")
print(f"mid-level 3 sigma_x, formula = {3 * mid['sigma']:.3f} nm")

# Sampling error of a simulated sigma is about 0.3 %; neglected orders < 1 %
modes = simulate_field(n0)
for level in levels:
    p = predict(level, n0)
    full, linear, local = simulate_edges(modes, level, n0)
    sigma_sim = full.std()
    relative_sim = local.std() / local.mean()
    # The first-order displacement has zero expectation, so subtracting it
    # leaves the mean shift unchanged and removes most sampling noise.
    shift_sim = np.mean(full - linear)
    assert abs(relative_sim / p["relative"] - 1) < 0.02
    assert abs(sigma_sim / p["sigma"] - 1) < 0.02
    assert abs(shift_sim / p["shift"] - 1) < 0.10
    print(f"threshold/average exposure = {level:.1f}:")
    print(f"  relative noise: formula {100 * p['relative']:.3f} %, "
          f"simulated {100 * relative_sim:.3f} %")
    print(f"  ILS = {p['ils']:.5f} 1/nm")
    print(f"  sigma_x: formula {p['sigma']:.4f} nm, "
          f"simulated {sigma_sim:.4f} nm")
    print(f"  mean outward shift: formula {p['shift']:.5f} nm, "
          f"simulated {shift_sim:.5f} nm")
    if level == 1.0:
        sigma_mid_sim = sigma_sim
        residual = np.sqrt(np.mean((full - linear) ** 2))
        expected = residual_prediction(p)
        assert abs(residual / expected - 1) < 0.08
        print(f"  rms linearization error: formula {expected:.4f} nm, "
              f"simulated {residual:.4f} nm")

# The log-slope of the unblurred aerial image must fail
aerial_ils = k * modulation
wrong_sigma = mid["relative"] / aerial_ils
assert abs(sigma_mid_sim / wrong_sigma - 1) > 0.15
print(f"mid-level ILS, unblurred aerial image = {aerial_ils:.5f} 1/nm")
print(f"wrong sigma_x from aerial ILS = {wrong_sigma:.4f} nm")

# A quarter of the dose: wider tolerances because neglected orders grow
del modes
low_modes = simulate_field(n0 / 4)
low = predict(1.0, n0 / 4)
full, linear, _ = simulate_edges(low_modes, 1.0, n0 / 4)
low_residual = np.sqrt(np.mean((full - linear) ** 2))
assert abs(full.std() / low["sigma"] - 1) < 0.03
assert abs(full.std() / sigma_mid_sim - 2) < 0.08
assert abs(low_residual / residual_prediction(low) - 1) < 0.15
print(f"quarter dose = {dose / 4:.2f} mJ/cm^2, mid-level edge:")
print(f"  sigma_x: formula {low['sigma']:.4f} nm, "
      f"simulated {full.std():.4f} nm")
print(f"  simulated sigma_x ratio to full dose = "
      f"{full.std() / sigma_mid_sim:.3f}")
print(f"  rms linearization error: formula {residual_prediction(low):.4f} nm, "
      f"simulated {low_residual:.4f} nm")

print("all tests passed")
```

Output:

```
pitch = 36.0 nm, aerial modulation = 0.90
blur standard deviation = 4.0 nm
wavelength = 13.5 nm
average dose = 30.0 mJ/cm^2
absorbed fraction = 0.20
photon energy = 1.4714e-17 J
incident photon density = 20.388 1/nm^2
absorbed photon density n0 = 4.078 1/nm^2
wave number k = 0.17453 1/nm
blurred modulation M = 0.7054
effective averaging area = 201.06 nm^2
photons in effective area = 819.9
mid-level edge position x0 = 9.000 nm
mid-level relative noise = 3.492 %
mid-level ILS, blurred image = 0.12311 1/nm
mid-level sigma_x, formula = 0.2837 nm
mid-level 3 sigma_x, formula = 0.851 nm
threshold/average exposure = 0.7:
  relative noise: formula 4.057 %, simulated 4.050 %
  ILS = 0.15917 1/nm
  sigma_x: formula 0.2549 nm, simulated 0.2545 nm
  mean outward shift: formula -0.00352 nm, simulated -0.00351 nm
threshold/average exposure = 1.0:
  relative noise: formula 3.492 %, simulated 3.488 %
  ILS = 0.12311 1/nm
  sigma_x: formula 0.2837 nm, simulated 0.2836 nm
  mean outward shift: formula -0.00560 nm, simulated -0.00561 nm
  rms linearization error: formula 0.0163 nm, simulated 0.0163 nm
threshold/average exposure = 1.3:
  relative noise: formula 3.109 %, simulated 3.108 %
  ILS = 0.08571 1/nm
  sigma_x: formula 0.3627 nm, simulated 0.3643 nm
  mean outward shift: formula -0.01158 nm, simulated -0.01176 nm
mid-level ILS, unblurred aerial image = 0.15708 1/nm
wrong sigma_x from aerial ILS = 0.2223 nm
quarter dose = 7.50 mJ/cm^2, mid-level edge:
  sigma_x: formula 0.5674 nm, simulated 0.5722 nm
  simulated sigma_x ratio to full dose = 2.018
  rms linearization error: formula 0.0651 nm, simulated 0.0662 nm
all tests passed
```
